# Comment on NIEL Scaling of Effective Doping in Silicon Detectors: verification in Python

```python
"""
Result under test: equal deposited damage energy (NIEL times fluence) does
not fix the effective doping of silicon.
Soft recoils leave isolated vacancies V, which react with oxygen O:
    V + O -> VO,    V + VO -> V2O (deep acceptor).
Hard recoils mainly leave clusters, modelled by an oxygen-independent
acceptor yield. At equal damage energy, the doping change then depends on
the soft-recoil share and on the oxygen concentration.
T: recoil energy (eV); s: isolated vacancies captured per cm3;
O0: initial oxygen per cm3; r: V capture rate of VO relative to O.
Defect parameters are round model values, not fitted material constants.
Isolated vacancies are taken as uniformly mixed, except where soft-recoil
pairs are named.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Silicon, beams and detector
Z, A = 14, 28.0855
mass_si = A * sc.atomic_mass
density = 2.33                         # g/cm3
atoms = density * sc.N_A / A           # cm^-3
threshold = 25.0                       # displacement threshold, eV
cluster_cut = 5000.0                   # soft/hard recoil boundary, eV
proton_energy, neutron_energy = 10e6, 1e6
fluence = 1e14                         # neutron-equivalent, cm^-2
niel_unit = 95.0                       # defining convention, MeV mb
survival = 0.04                        # vacancies escaping recombination
hard_isolated = 0.2                    # isolated share from hard recoils
cluster_yield = 0.02                   # charged acceptors, cm^-1
oxygen = {"standard": 1e16, "enriched": 2e17}
donors = 5e11
thickness = 0.03                       # cm
permittivity = 11.7 * sc.epsilon_0 / 100  # F/cm
temperature = 293.15
level, capture_ratio = 0.01, 20.0      # Et-Ei in eV; cp/cn
capture = 1e-15                        # cm3/s
duration = 3600.0                      # s
radius = 5e-8                          # capture radius, cm


def max_recoil(mass, energy):
    return 4 * mass * mass_si / (mass + mass_si)**2 * energy


tmax_p = max_recoil(sc.m_p, proton_energy)
tmax_n = max_recoil(sc.m_n, neutron_energy)
e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 100  # eV cm
coulomb = np.pi * (Z * e2)**2 * sc.m_p / (mass_si * proton_energy)


def damage_energy(T):
    """Robinson fit to the Lindhard partition for Si in Si."""
    eps = T / (30.724 * Z**2 * np.sqrt(2 * Z**(2 / 3)) * 2)
    k = 0.1337 * Z**(1 / 6) * np.sqrt(Z / A)
    g = 3.4008 * eps**(1 / 6) + 0.40244 * eps**0.75 + eps
    return T / (1 + k * g)


def proton_spectrum(T):
    return coulomb / T**2


def neutron_spectrum(T):
    return 1 / tmax_n


def integral(function, low, high):
    return quad(lambda x: function(np.exp(x)) * np.exp(x),
                np.log(low), np.log(high), epsabs=0,
                epsrel=1e-9, limit=200)[0]


def soft_share(spectrum, top, cut=cluster_cut, response=damage_energy):
    def weighted(T):
        return spectrum(T) * response(T)
    soft = integral(weighted, threshold, cut)
    return soft / (soft + integral(weighted, cut, top))


# Coulomb recoil law against the classical deflection integral
energy_cm = proton_energy * mass_si / (sc.m_p + mass_si)
head_on = Z * e2 / energy_cm
for ratio in (0.5, 5.0, 50.0):
    b = ratio * head_on
    u_turn = brentq(lambda u: 1 - head_on * u - b*b*u*u, 0, 1 / b)
    u_other = 1 / (b*b*u_turn)
    angle = np.pi - 2 * quad(
        lambda w: 2 * np.sqrt(u_turn)
        / np.sqrt(u_turn * (1 - w*w) + u_other),
        0, 1, epsabs=1e-13)[0]
    recoil = tmax_p * np.sin(angle / 2)**2
    predicted = coulomb * (1 / recoil - 1 / tmax_p)
    assert abs(predicted / (np.pi * b*b) - 1) < 1e-7

# Flat neutron recoil spectrum against vector collision kinematics
number = 200000
cosine = -1 + 2 * (np.arange(number) + 0.5) / number
v_cm = sc.m_n / (sc.m_n + mass_si)
vx, vy = v_cm * (1 - cosine), -v_cm * np.sqrt(1 - cosine**2)
vector_recoil = neutron_energy * mass_si / sc.m_n * (vx**2 + vy**2)
vector_mean = np.mean(np.where(vector_recoil >= threshold,
                               damage_energy(vector_recoil), 0))
mean_n = integral(lambda T: damage_energy(T) / tmax_n,
                  threshold, tmax_n)
assert abs(vector_mean / mean_n - 1) < 1e-4

# Soft shares without electronic losses have closed forms
simple_p = np.log(cluster_cut / threshold) / np.log(tmax_p / threshold)
simple_n = ((cluster_cut**2 - threshold**2)
            / (tmax_n**2 - threshold**2))
assert abs(soft_share(proton_spectrum, tmax_p, response=lambda T: T)
           - simple_p) < 1e-8
assert abs(soft_share(neutron_spectrum, tmax_n, response=lambda T: T)
           - simple_n) < 1e-8
shares = {"proton": soft_share(proton_spectrum, tmax_p),
          "neutron": soft_share(neutron_spectrum, tmax_n)}
damage_p = integral(lambda T: proton_spectrum(T) * damage_energy(T),
                    threshold, tmax_p)
damage_p_mb = damage_p / 1e6 / 1e-27
hardness = damage_p_mb / niel_unit


def pairs_per_energy(spectrum, top):
    """Stepwise NRT pair count divided by damage energy."""
    T = np.geomspace(threshold, top, 200001)
    E = damage_energy(T)
    count = np.where(E < threshold, 0,
                     np.where(E < 2.5 * threshold, 1,
                              0.4 * E / threshold))
    weight = spectrum(T) * T
    return (trapezoid(weight * count, np.log(T))
            / trapezoid(weight * E, np.log(T)))


pair_ratio = (pairs_per_energy(proton_spectrum, tmax_p)
              / pairs_per_energy(neutron_spectrum, tmax_n))
assert abs(pair_ratio - 1) < 0.15
energy_density = niel_unit * 1e6 * 1e-27 * fluence * atoms
pairs = 0.4 * energy_density / threshold
survivors = survival * pairs


def vacancies(share, isolated=hard_isolated):
    return survivors * (share + isolated * (1 - share))


def oxygen_products(s, O0, r=1.0):
    """Closed capture solution: VO and V2O concentrations."""
    def vo(u):
        return (-u * np.log(u) if abs(r - 1) < 1e-12
                else (u - u**r) / (r - 1))
    u = brentq(lambda x: 2 * (1 - x) - vo(x) - s / O0,
               1e-12, 1, xtol=1e-15, rtol=1e-14)
    return O0 * vo(u), O0 * (1 - u - vo(u))


def mass_action(s, O0, r=1.0, phosphorus=0, carbon=0, interstitial=0):
    """Time-dependent reactions, with concentrations in units of s."""
    k = capture * duration * s

    def rate(t, c):
        v, i, o, vo, v2o, p, carb = c
        make_vo, make_v2o = k*v*o, r*k*v*vo
        take_p, undo_vo = k*v*p, k*i*vo
        undo_v2o, take_c, recombine = k*i*v2o, k*i*carb, k*i*v
        return [1 - make_vo - make_v2o - take_p - recombine,
                interstitial - undo_vo - undo_v2o - take_c - recombine,
                undo_vo - make_vo,
                make_vo - make_v2o - undo_vo + undo_v2o,
                make_v2o - undo_v2o, -take_p, -take_c]

    start = [0, 0, O0 / s, 0, 0, phosphorus / s, carbon / s]
    result = solve_ivp(rate, (0, 1), start, method="Radau",
                       rtol=1e-8, atol=1e-12)
    assert result.success
    return result.y[:, -1] * s


s_p, s_n = vacancies(shares["proton"]), vacancies(shares["neutron"])
for s, O0, r in ((s_p, 1e16, 1), (s_n, 2e17, 1),
                 (8e15, 1e16, 2), (8e15, 1e16, 0.5)):
    closed = oxygen_products(s, O0, r)
    direct = mass_action(s, O0, r)
    assert abs(direct[3] / closed[0] - 1) < 1e-3
    assert abs(direct[4] / closed[1] - 1) < 1e-3
quadratic = s_p**2 / (2 * oxygen["standard"])
v2o_p = oxygen_products(s_p, oxygen["standard"])[1]
assert abs(quadratic / v2o_p - 1) < 0.05
double_ratio = oxygen_products(2*s_p, oxygen["standard"])[1] / v2o_p


def occupancy(depth, ratio, temp):
    kt = sc.k * temp / sc.e
    return 1 / (1 + np.exp(2 * depth / kt) / ratio)


# Trap rates: equilibrium must give Fermi occupancy; depletion must relax
kt = sc.k * temperature / sc.e
en, ep = np.exp(level / kt), capture_ratio * np.exp(-level / kt)
fermi = 0.2
n_eq, p_eq = np.exp(fermi / kt), np.exp(-fermi / kt)
filled = (n_eq + ep) / (n_eq + ep + en + capture_ratio * p_eq)
assert abs(filled - 1 / (1 + np.exp((level - fermi) / kt))) < 1e-12
relaxed = solve_ivp(lambda t, f: ep * (1 - f) - en * f, (0, 10), [0],
                    rtol=1e-9, atol=1e-11).y[0, -1]
charge = occupancy(level, capture_ratio, temperature)
assert abs(relaxed - charge) < 1e-7
vo_charge = occupancy(0.39, 1.0, temperature)
cold_charge = occupancy(level, capture_ratio, 253.15)


def acceptors(share, O0, isolated=hard_isolated):
    v2o = oxygen_products(vacancies(share, isolated), O0)[1]
    return cluster_yield * fluence * (1 - share) + charge * v2o


def benefit(share, isolated=hard_isolated):
    return (acceptors(share, oxygen["standard"], isolated)
            / acceptors(share, oxygen["enriched"], isolated))


def depletion_voltage(concentration):
    return sc.e * abs(concentration) * thickness**2 / (2 * permittivity)


# At the depletion voltage, the Poisson field vanishes at the back face
trial_density = 1e12
trial_voltage = depletion_voltage(trial_density)
nodes = 401
h = thickness / (nodes - 1)
source = np.full(nodes - 2,
                 sc.e * trial_density / permittivity * h*h)
source[0] -= trial_voltage
bands = np.ones((3, nodes - 2))
bands[1] = -2
potential = np.r_[trial_voltage,
                  solve_banded((1, 1), bands, source), 0]
back_field = (3*potential[-1] - 4*potential[-2] + potential[-3]) / (2*h)
assert abs(back_field) < 1e-6 * trial_voltage / thickness

benefit_p, benefit_n = benefit(shares["proton"]), benefit(shares["neutron"])
ranges_p, ranges_n = [], []
for cut in (2000.0, 5000.0, 10000.0):
    fp = soft_share(proton_spectrum, tmax_p, cut)
    fn = soft_share(neutron_spectrum, tmax_n, cut)
    for isolated in (0.1, 0.2, 0.4):
        ranges_p.append(benefit(fp, isolated))
        ranges_n.append(benefit(fn, isolated))
        assert ranges_p[-1] > ranges_n[-1]
mixed_share = (shares["proton"] + shares["neutron"]) / 2
mixed_benefit = benefit(mixed_share)

# Random walk check: oxygen captures one vacancy, and another from the
# same point reaches the VO so formed
rng = np.random.default_rng(4)
times = rng.exponential(size=1000000)
distance = np.sqrt(2 * times * rng.chisquare(3, size=times.size))
meeting = np.mean(np.exp(-distance) / distance)
assert abs(meeting / 0.5 - 1) < 0.02
energy_soft = integral(
    lambda T: proton_spectrum(T) * damage_energy(T),
    threshold, cluster_cut)
energy_square = integral(
    lambda T: proton_spectrum(T) * damage_energy(T)**2,
    threshold, cluster_cut)
companions = survival * 0.4 / threshold * energy_square / energy_soft
same, lengths = {}, {}
for name, O0 in oxygen.items():
    lengths[name] = 1 / np.sqrt(4 * np.pi * radius * O0)
    same[name] = (survivors * shares["proton"] * companions / 2
                  * radius / (2 * lengths[name]))
corrected_benefit = (
    (acceptors(shares["proton"], oxygen["standard"])
     + charge * same["standard"])
    / (acceptors(shares["proton"], oxygen["enriched"])
       + charge * same["enriched"]))
assert corrected_benefit > benefit_n

# Sizes of other neglected effects
extended = mass_action(s_p, oxygen["standard"], phosphorus=donors,
                       carbon=1e16, interstitial=1)
v2o_change = 100 * (extended[4] / v2o_p - 1)
donor_loss = 100 * (1 - extended[5] / donors)
nuclear_distance = 5e-13
sin_half = 1 / (2 * nuclear_distance / head_on - 1)
nuclear_recoil = tmax_p * sin_half**2
nuclear_share = integral(
    lambda T: proton_spectrum(T) * damage_energy(T),
    nuclear_recoil, tmax_p) / damage_p
forward_share = soft_share(
    lambda T: (1 + 0.6 * (1 - 2*T/tmax_n)) / tmax_n, tmax_n)
leakage = 4e-17 * fluence * thickness  # rough damage rate, A/cm2
carriers = leakage / (sc.e * 5e6)
carrier_ratio = carriers / 7e9         # rough intrinsic density
carrier_charge = ep / (ep + en + capture_ratio * carrier_ratio)

print(f"Equivalent fluence: {fluence:.2e} cm^-2")
print(f"Proton, neutron energy: {proton_energy/1e6:.0f}, "
      f"{neutron_energy/1e6:.0f} MeV")
print(f"Maximum recoil p, n: {tmax_p/1e3:.1f}, {tmax_n/1e3:.1f} keV")
print(f"Displacement threshold: {threshold:.0f} eV")
print(f"Cluster boundary: {cluster_cut/1e3:.1f} keV")
print(f"NIEL reference: {niel_unit:.0f} MeV mb")
print(f"Coulomb proton damage: {damage_p_mb:.1f} MeV mb")
print(f"Proton hardness: {hardness:.3f}")
print(f"Actual proton fluence: {fluence/hardness:.3e} cm^-2")
print(f"Mean neutron damage energy: {mean_n/1e3:.2f} keV")
print(f"Soft share p, n: {shares['proton']:.4f}, "
      f"{shares['neutron']:.5f}")
print(f"No-partition shares p, n: {simple_p:.4f}, {simple_n:.5f}")
print(f"Pair-count ratio p/n at equal damage energy: {pair_ratio:.4f}")
print(f"Damage energy density: {energy_density:.3e} eV/cm3")
print(f"Initial pairs: {pairs:.3e} cm^-3")
print(f"Vacancy survival: {survival:.2f}")
print(f"Isolated share from hard recoils: {hard_isolated:.2f}")
print(f"Isolated vacancies p, n: {s_p:.3e}, {s_n:.3e} cm^-3")
print(f"Cluster acceptor yield: {cluster_yield:.3f} cm^-1")
print(f"V2O charge fraction at 293 K: {charge:.4f}")
print(f"V2O charge fraction at 253 K: {cold_charge:.4f}")
print(f"VO charge fraction: {vo_charge:.2e}")
print(f"Thickness: {thickness*1e4:.0f} um")
print(f"Initial donors: {donors:.2e} cm^-3")
print(f"Initial depletion voltage: {depletion_voltage(donors):.1f} V")
peak_voltage = 0
for name, O0 in oxygen.items():
    print(f"Oxygen, {name}: {O0:.2e} cm^-3")
    for beam, share in shares.items():
        v2o = oxygen_products(vacancies(share), O0)[1]
        acc = acceptors(share, O0)
        neff = donors - acc
        voltage = depletion_voltage(neff)
        peak_voltage = max(peak_voltage, voltage)
        print(f"{name} {beam} V2O, acceptors: "
              f"{v2o:.3e}, {acc:.3e} cm^-3")
        print(f"{name} {beam} Neff: {neff:.3e} cm^-3; "
              f"Vdep: {voltage:.1f} V")
print(f"Oxygen reduction factor p, n: {benefit_p:.3f}, {benefit_n:.3f}")
print(f"Proton factor range: {min(ranges_p):.2f} to {max(ranges_p):.2f}")
print(f"Neutron factor range: {min(ranges_n):.2f} to {max(ranges_n):.2f}")
print(f"Factor, half neutron-like damage: {mixed_benefit:.3f}")
print(f"V2O ratio on doubling fluence: {double_ratio:.3f}")
print(f"Quadratic V2O estimate: {quadratic:.3e} cm^-3")
print(f"Soft-recoil companions: {companions:.3f}")
print(f"Capture length std, enriched: {lengths['standard']*1e7:.1f}, "
      f"{lengths['enriched']*1e7:.1f} nm")
print(f"Soft-recoil pair V2O std, enriched: {same['standard']:.2e}, "
      f"{same['enriched']:.2e} cm^-3")
print(f"Proton factor with soft-recoil pair V2O added: {corrected_benefit:.3f}")
print(f"V2O change, extra reactions: {v2o_change:.2f} %")
print(f"Donors captured by vacancies: {donor_loss:.2f} %")
print(f"Coulomb damage inside 5 fm: {100*nuclear_share:.1f} %")
print(f"Neutron soft share, mean cosine 0.2: {forward_share:.5f}")
print(f"Charge fraction with leakage holes, well above depletion: {carrier_charge:.4f}")
print(f"Largest field at depletion: {2*peak_voltage/thickness:.2e} V/cm")
cancel = (acceptors(shares["proton"], oxygen["enriched"])
          - donors) / fluence
print(f"Donor rate for zero enriched proton Neff: {cancel:.5f} cm^-1")
print("PASS")
```

Printed output:

```
Equivalent fluence: 1.00e+14 cm^-2
Proton, neutron energy: 10, 1 MeV
Maximum recoil p, n: 1337.0, 133.9 keV
Displacement threshold: 25 eV
Cluster boundary: 5.0 keV
NIEL reference: 95 MeV mb
Coulomb proton damage: 318.4 MeV mb
Proton hardness: 3.352
Actual proton fluence: 2.983e+13 cm^-2
Mean neutron damage energy: 34.08 keV
Soft share p, n: 0.6164, 0.00204
No-partition shares p, n: 0.4867, 0.00140
Pair-count ratio p/n at equal damage energy: 1.0569
Damage energy density: 4.746e+17 eV/cm3
Initial pairs: 7.594e+15 cm^-3
Vacancy survival: 0.04
Isolated share from hard recoils: 0.20
Isolated vacancies p, n: 2.105e+14, 6.125e+13 cm^-3
Cluster acceptor yield: 0.020 cm^-1
V2O charge fraction at 293 K: 0.9006
V2O charge fraction at 253 K: 0.8888
VO charge fraction: 3.89e-14
Thickness: 300 um
Initial donors: 5.00e+11 cm^-3
Initial depletion voltage: 34.8 V
Oxygen, standard: 1.00e+16 cm^-3
standard proton V2O, acceptors: 2.186e+12, 2.736e+12 cm^-3
standard proton Neff: -2.236e+12 cm^-3; Vdep: 155.6 V
standard neutron V2O, acceptors: 1.868e+11, 2.164e+12 cm^-3
standard neutron Neff: -1.664e+12 cm^-3; Vdep: 115.8 V
Oxygen, enriched: 2.00e+17 cm^-3
enriched proton V2O, acceptors: 1.107e+11, 8.669e+11 cm^-3
enriched proton Neff: -3.669e+11 cm^-3; Vdep: 25.5 V
enriched neutron V2O, acceptors: 9.376e+09, 2.004e+12 cm^-3
enriched neutron Neff: -1.504e+12 cm^-3; Vdep: 104.7 V
Oxygen reduction factor p, n: 3.156, 1.080
Proton factor range: 2.22 to 4.35
Neutron factor range: 1.02 to 1.32
Factor, half neutron-like damage: 1.550
V2O ratio on doubling fluence: 3.946
Quadratic V2O estimate: 2.217e+12 cm^-3
Soft-recoil companions: 0.430
Capture length std, enriched: 126.2, 28.2 nm
Soft-recoil pair V2O std, enriched: 7.97e+10, 3.57e+11 cm^-3
Proton factor with soft-recoil pair V2O added: 2.363
V2O change, extra reactions: -1.40 %
Donors captured by vacancies: 2.08 %
Coulomb damage inside 5 fm: 11.8 %
Neutron soft share, mean cosine 0.2: 0.00386
Charge fraction with leakage holes, well above depletion: 0.8755
Largest field at depletion: 1.04e+04 V/cm
Donor rate for zero enriched proton Neff: 0.00367 cm^-1
PASS
```
